# Subbands of a Circular Nanowire and Their Twofold Orbital Degeneracy: a numerical check

```python
# Result under test: an electron of isotropic mass in a hard-wall circular wire
# has transverse energies E = hbar^2 j(|m|,n)^2 / (2 mass R^2), where j(|m|,n)
# is the n-th positive zero of the Bessel function J_|m|. Levels with m = 0 are
# orbitally single; levels with |m| >= 1 are orbitally twofold (+m and -m).
# R: wire radius; m: angular momentum in units of hbar; n: radial index.
# Scaled energy: E / (hbar^2 / (2 mass R^2)). Lengths in nm, energies in meV.
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, solve_triangular
from scipy.optimize import brentq
from scipy.special import jv, jvp, kve, jn_zeros, jnp_zeros, expit

# ---- Polynomial basis on the unit disk, zero on the rim, no Bessel functions
DEGREE = 14
r_nodes, r_weights = leggauss(24)
r_nodes, r_weights = (r_nodes + 1) / 2, r_weights / 2
angles = 2 * np.pi * np.arange(64) / 64
rr, pp = np.meshgrid(r_nodes, angles, indexing="ij")
X, Y = (rr * np.cos(pp)).ravel(), (rr * np.sin(pp)).ravel()
root_w = np.sqrt(np.repeat(r_weights * r_nodes, 64) * 2 * np.pi / 64)
rim = 1 - X**2 - Y**2
polys = [Legendre.basis(i) for i in range(DEGREE + 1)]
PX, PY = [p(X) for p in polys], [p(Y) for p in polys]
DX, DY = [p.deriv()(X) for p in polys], [p.deriv()(Y) for p in polys]
pairs = [(i, j) for i in range(DEGREE + 1) for j in range(DEGREE + 1 - i)]
F = np.array([rim * PX[i] * PY[j] for i, j in pairs]).T * root_w[:, None]
FX = np.array([-2 * X * PX[i] * PY[j] + rim * DX[i] * PY[j]
               for i, j in pairs]).T * root_w[:, None]
FY = np.array([-2 * Y * PX[i] * PY[j] + rim * PX[i] * DY[j]
               for i, j in pairs]).T * root_w[:, None]
Q, T = np.linalg.qr(F)                      # orthonormal functions on the disk
GX = solve_triangular(T.T, FX.T, lower=True).T
GY = solve_triangular(T.T, FY.T, lower=True).T
KIN_X, KIN_Y = GX.T @ GX, GY.T @ GY


def disk_states(inv_mass_x=1.0, inv_mass_y=1.0, potential=None):
    """Scaled energies and vectors for given relative inverse masses."""
    h = inv_mass_x * KIN_X + inv_mass_y * KIN_Y
    if potential is not None:
        h = h + Q.T @ (potential[:, None] * Q)
    return eigh((h + h.T) / 2)


# ---- Energies, multiplicities and angular momentum of the isotropic disk
labels = sorted((jn_zeros(m, 4)[n - 1], m, n)
                for m in range(8) for n in range(1, 5))
levels, vectors = disk_states()
rotation = Q.T @ (X[:, None] * GY - Y[:, None] * GX)
position, worst, counted = 0, 0.0, {}
for zero, m, n in labels[:9]:
    members = np.where(abs(levels / zero**2 - 1) < 1e-4)[0]
    counted[(m, n)] = len(members)
    assert len(members) == (1 if m == 0 else 2)
    assert members[0] == position           # no level missing, none extra
    position += len(members)
    worst = max(worst, np.max(abs(levels[members] / zero**2 - 1)))
    v = vectors[:, members]
    block = v.T @ rotation @ v
    lz = np.linalg.eigvalsh(-1j * (block - block.T) / 2)
    assert np.allclose(lz, [0] if m == 0 else [-m, m], atol=1e-3)
assert worst < 1e-5

# ---- Normalization integral of the radial function
for zero, m, n in labels[:6]:
    direct = quad(lambda r: r * jv(m, zero * r)**2, 0, 1)[0]
    assert abs(direct - jv(m + 1, zero)**2 / 2) < 1e-9

# ---- Different orders share no zero inside a finite window
WINDOW = 30.0
window = sorted((z, m) for m in range(31) for z in jn_zeros(m, 12)
                if z < WINDOW)
gaps = [(b[0] - a[0], a[1], b[1]) for a, b in zip(window, window[1:])]
closest = min(gaps)
assert closest[0] > 1e-6

# ---- A central potential keeps pairs; a noncentral one splits |m| = 1
central = disk_states(potential=10 * rim)[0]
noncentral = disk_states(potential=X**2 - Y**2)[0]
assert central[2] - central[1] < 1e-6 and central[4] - central[3] < 1e-6
assert central[0] - levels[0] > 1
assert noncentral[2] - noncentral[1] > 0.1

# ---- Anisotropic mass: |m| = 1 splits as a, |m| = 2 as a squared
j11 = jn_zeros(1, 1)[0]
split1, split2 = [], []
for a in (0.01, 0.02):
    e = disk_states(1 + a, 1 - a)[0]
    split1.append(e[2] - e[1])
    split2.append(e[4] - e[3])
    assert abs(split1[-1] / (a * j11**2) - 1) < 0.01
assert abs(split2[1] / split2[0] - 4) < 0.1

# ---- Example inputs: rough typical values for an In0.53Ga0.47As nanowire
R, MASS, GAP = 10.0, 0.043, 740.0
BARRIER, MASS_OX = 2500.0, 0.30
EPS_R, TEMP, LINE_DENSITY = 13.9, 300.0, 0.1      # line density per nm
SO_LAMBDA, OUT_OF_ROUND = 0.3, 0.05               # nm^2; relative
HB = const.hbar**2 / (2 * const.m_e) / const.e * 1e21    # meV nm^2
KT = const.k * TEMP / const.e * 1e3
UNIT = HB / (MASS * R**2)


def energy_from_x(x, radius, mass, alpha):
    """Energy at k = x / radius for E (1 + alpha E) = hbar^2 k^2 / 2 mass."""
    g = HB * x**2 / (mass * radius**2)
    return 2 * g / (1 + np.sqrt(1 + 4 * alpha * g))


def finite_wall(m, n, barrier, mass_out, alpha=0.0, radius=R, mass=MASS):
    """Level with continuous psi and psi'/mass; returns energy and k*radius."""
    def mismatch(x):
        e = energy_from_x(x, radius, mass, alpha)
        z = radius * np.sqrt(mass_out * (barrier - e) / HB)
        log_slope = -z * kve(abs(m - 1), z) / kve(m, z) - m
        return (x * jvp(m, x) / (mass * (1 + alpha * e))
                - jv(m, x) * log_slope / mass_out)
    if m == 0:
        low = 1e-3 if n == 1 else jn_zeros(1, n - 1)[-1]
    else:
        low = jnp_zeros(m, n)[-1]
    x = brentq(mismatch, low, jn_zeros(m, n)[-1], xtol=1e-13)
    return energy_from_x(x, radius, mass, alpha), x


# Deep barrier: wall moves outward by mass_out / (mass * decay constant)
deep = 250000.0
shift_deep = MASS_OX / MASS / np.sqrt(MASS_OX * deep / HB)
for m in (0, 1, 2):
    hard = UNIT * jn_zeros(m, 1)[0]**2
    e_deep = finite_wall(m, 1, deep, MASS_OX)[0]
    assert abs(e_deep / (hard * (R / (R + shift_deep))**2) - 1) < 2e-3
    assert abs(e_deep / hard - 1) > 0.01

# Mean wall force equals -dE/dR (equal masses inside and outside)
e_w, x_w = finite_wall(1, 1, BARRIER, MASS)
decay = np.sqrt(MASS * (BARRIER - e_w) / HB)
inside = quad(lambda r: r * jv(1, x_w * r / R)**2, 0, R)[0]
outside = jv(1, x_w)**2 * quad(
    lambda r: r * (kve(1, decay * r) / kve(1, decay * R)
                   * np.exp(-decay * (r - R)))**2, R, R + 20 / decay)[0]
force = BARRIER * R * jv(1, x_w)**2 / (inside + outside)
step = 1e-3
slope = (finite_wall(1, 1, BARRIER, MASS, radius=R + step)[0]
         - finite_wall(1, 1, BARRIER, MASS, radius=R - step)[0]) / (2 * step)
assert abs(force / -slope - 1) < 1e-5

# ---- Electron charge, uniform over the section: U = U0 (1 - r^2/R^2)
density_si = LINE_DENSITY * 1e9
U0 = const.e * density_si / (4 * np.pi * EPS_R * const.epsilon_0) * 1e3
surface_field = (const.e * density_si
                 / (2 * np.pi * EPS_R * const.epsilon_0 * R * 1e-9)) / 1e8


def mean_profile(m):
    """Average of 1 - r^2/R^2 in the lowest state of angular momentum m."""
    z = jn_zeros(m, 1)[0]
    top = quad(lambda r: r * (1 - r**2) * jv(m, z * r)**2, 0, 1)[0]
    return top / quad(lambda r: r * jv(m, z * r)**2, 0, 1)[0]


weak = disk_states(potential=0.01 * rim)[0]
assert abs((weak[0] - levels[0]) / 0.01 - mean_profile(0)) < 1e-3
assert abs((weak[1] - levels[1]) / 0.01 - mean_profile(1)) < 1e-3
charge_change = U0 * (mean_profile(1) - mean_profile(0))

# ---- Thermal filling of the subbands, both spins, parabolic axial motion
ladder = [(UNIT * z**2, counted[(m, n)]) for z, m, n in labels[:9]]


def filling(fermi):
    return np.array([2 * g * quad(
        lambda k: expit((fermi - e - HB * k**2 / MASS) / KT) / np.pi,
        0, 1.5, limit=200)[0] for e, g in ladder])


fermi = brentq(lambda f: filling(f).sum() - LINE_DENSITY, -200, 400)
share = filling(fermi) / LINE_DENSITY

# ---- Out-of-round section and strong mass anisotropy
s = OUT_OF_ROUND
oval = disk_states(1 / (1 + s)**2, 1 / (1 - s)**2)[0] * UNIT
E01, E11 = ladder[0][0], ladder[1][0]
assert abs((oval[2] - oval[1]) / (2 * s * E11) - 1) < 0.05
aniso = disk_states(1.0, 1 / 5)[0]
so_split = 4 * SO_LAMBDA * E11 / R**2

# ---- Printed results
print(f"radius R = {R:.1f} nm; mass = {MASS:.3f} m_e; T = {TEMP:.0f} K")
print(f"hbar^2/(2 m_e) = {HB:.3f} meV nm^2")
print(f"energy unit hbar^2/(2 mass R^2) = {UNIT:.4f} meV")
print("|m| n  zero j   j^2      E (meV)  orbital deg.  modes with spin")
modes = 0
for zero, m, n in labels[:6]:
    modes += 2 * counted[(m, n)]
    print(f" {m}  {n}  {zero:.4f}  {zero**2:7.4f}  {UNIT*zero**2:7.2f}"
          f"  {counted[(m, n)]}  {modes}")
print(f"polynomial basis: {len(pairs)} functions, {position} states checked")
print(f"largest relative energy difference = {worst:.1e}")
print(f"closest zeros of different order below {WINDOW:.0f}: "
      f"gap {closest[0]:.5f}, orders {closest[1]} and {closest[2]}")
print(f"first spacing E11-E01 = {E11-E01:.2f} meV; kT = {KT:.2f} meV")
print(f"a=0.02: |m|=1 splitting/E = {split1[1]/j11**2:.5f}")
print(f"a=0.02: |m|=2 splitting/E = {split2[1]/levels[3]:.6f}")
print(f"|m|=2 splitting ratio, a=0.02 to a=0.01: {split2[1]/split2[0]:.3f}")
print(f"gap = {GAP:.0f} meV; barrier = {BARRIER:.0f} meV; "
      f"oxide mass = {MASS_OX:.2f} m_e")
print("E (meV): hard wall, finite wall, nonparabolic, both")
for m, n in ((0, 1), (1, 1), (2, 1), (0, 2)):
    z = jn_zeros(m, n)[-1]
    print(f" |m|={m} n={n}: {UNIT*z**2:.1f}, "
          f"{finite_wall(m, n, BARRIER, MASS_OX)[0]:.1f}, "
          f"{energy_from_x(z, R, MASS, 1/GAP):.1f}, "
          f"{finite_wall(m, n, BARRIER, MASS_OX, 1/GAP)[0]:.1f}")
print(f"line density = {LINE_DENSITY*1e7:.1e} per cm; eps_r = {EPS_R:.1f}")
print(f"uniform charge: centre-to-surface energy drop U0 = {U0:.2f} meV")
print(f"uniform charge, no exchange: change of first spacing = {charge_change:.2f} meV")
print(f"charge: surface field = {surface_field:.4f} MV/cm")
print(f"Fermi level above E01 = {fermi-E01:.2f} meV")
print(f"electron share: first {100*share[0]:.1f} %, "
      f"second {100*share[1]:.1f} %")
print(f"oval semi-axes = {R*(1+s):.1f} and {R*(1-s):.1f} nm")
print(f"oval: |m|=1 splitting = {oval[2]-oval[1]:.2f} meV "
      f"(first order {2*s*E11:.2f} meV)")
print(f"oval: |m|=2 splitting = {oval[4]-oval[3]:.2f} meV")
print(f"spin-orbit lambda = {SO_LAMBDA:.1f} nm^2; "
      f"|m|=1 splitting for hard wall and equal masses about {so_split:.1f} meV")
print("mass ratio 5, lowest scaled energies: "
      + ", ".join(f"{e:.3f}" for e in aniso[:5]))
print("all tests passed")
```

Output:

```
radius R = 10.0 nm; mass = 0.043 m_e; T = 300 K
hbar^2/(2 m_e) = 38.100 meV nm^2
energy unit hbar^2/(2 mass R^2) = 8.8604 meV
|m| n  zero j   j^2      E (meV)  orbital deg.  modes with spin
 0  1  2.4048   5.7832    51.24  1  2
 1  1  3.8317  14.6820   130.09  2  6
 2  1  5.1356  26.3746   233.69  2  10
 0  2  5.5201  30.4713   269.99  1  12
 3  1  6.3802  40.7065   360.68  2  16
 1  2  7.0156  49.2185   436.10  2  20
polynomial basis: 120 functions, 15 states checked
largest relative energy difference = 2.9e-09
closest zeros of different order below 30: gap 0.00011, orders 1 and 11
first spacing E11-E01 = 78.85 meV; kT = 25.85 meV
a=0.02: |m|=1 splitting/E = 0.02000
a=0.02: |m|=2 splitting/E = 0.001406
|m|=2 splitting ratio, a=0.02 to a=0.01: 3.973
gap = 740 meV; barrier = 2500 meV; oxide mass = 0.30 m_e
E (meV): hard wall, finite wall, nonparabolic, both
 |m|=0 n=1: 51.2, 37.9, 48.1, 36.6
 |m|=1 n=1: 130.1, 97.1, 112.9, 89.2
 |m|=2 n=1: 233.7, 176.0, 186.6, 152.2
 |m|=0 n=2: 270.0, 205.5, 210.3, 173.6
line density = 1.0e+06 per cm; eps_r = 13.9
uniform charge: centre-to-surface energy drop U0 = 10.36 meV
uniform charge, no exchange: change of first spacing = -1.19 meV
charge: surface field = 0.0207 MV/cm
Fermi level above E01 = 16.41 meV
electron share: first 83.4 %, second 16.2 %
oval semi-axes = 10.5 and 9.5 nm
oval: |m|=1 splitting = 13.07 meV (first order 13.01 meV)
oval: |m|=2 splitting = 6.95 meV
spin-orbit lambda = 0.3 nm^2; |m|=1 splitting for hard wall and equal masses about 1.6 meV
mass ratio 5, lowest scaled energies: 3.408, 5.687, 8.785, 11.501, 12.749
all tests passed
```
